**Zero-field levels and field response of an S = I = 1/2 hyperfine system**

The program tests the levels E_s = ¼ Σ s_k D_k of H₀ = S·A·I, where the D_k are the signed principal values of A and the signs obey s_x s_y s_z = −1. For random nonsymmetric A it asserts that diagonalization reproduces these levels and all six gaps, and that a random time-odd operator has zero mean value in levels that are not nearly degenerate. It also asserts the quadratic field shifts for unrelated electron and nuclear frames, the evenness of the spectrum in the field, and, for a field along z, the crossover of the upper zero-field pair to a linear splitting. Two cases with coincident |D_k| are asserted to split linearly, one for each sign of the product D_x D_y D_z. A J = 7/2 crystal-field model gives two equal magnitudes at a trigonal site and three distinct ones when the threefold axis is removed. In the low-symmetry case, the lowest four levels of the full 16-state problem agree with the effective description, and their mean J and I vanish within the numerical tolerance. The output lists the levels, gaps, shifts and splittings in eV, with the gaps also in GHz; the levels of the J = 7/2 model are given in units of its hyperfine constant a.

## Program and output

```python
"""
Result under test: for H0 = S.A.I with S = I = 1/2 and A = U diag(D) W^T
(U, W proper rotations), the levels are E_s = (1/4) sum_k s_k D_k with signs
s_k = +-1 and s_x s_y s_z = -1. They are nondegenerate if and only if the
|D_k| all differ; then <S> = <I> = 0 in each level and a weak field shifts it by
  sum_k (b_k + s_k c_k)^2 / (2 (s_i D_i + s_j D_j)),   i, j the axes other than k,
where the field term is sum_k (b_k S_k + c_k I_k) in the principal frames.
Symbols: beta = (Bohr magneton) * B as a vector energy, g = electron g matrix,
nuc = g_n * (nuclear magneton / Bohr magneton), so that
V = beta.g.S - nuc * beta.I. Energies are in micro-eV inside the program
and are printed in eV. The J = 7/2 model instead takes its axial crystal-field
term as the unit of energy, and its levels are printed divided by a.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ONE = np.eye(2)
S = [np.kron(p / 2, ONE) for p in PAULI]
I = [np.kron(ONE, p / 2) for p in PAULI]
SIGNS = np.array([s for s in itertools.product([1, -1], repeat=3)
                  if np.prod(s) == -1])
MICRO = 1e-6


def hyperfine(A):
    return sum(A[i, j] * S[i] @ I[j] for i in range(3) for j in range(3))


def zeeman(g, beta, nuc):
    electron = beta @ g
    return sum(electron[k] * S[k] - nuc * beta[k] * I[k] for k in range(3))


def signed_svd(A):
    U, D, Wt = np.linalg.svd(A)
    W = Wt.T.copy()
    for R in (U, W):
        if np.linalg.det(R) < 0:
            R[:, 2] *= -1
            D[2] *= -1
    return U, D, W


def formula_levels(D):
    return SIGNS @ D / 4


def formula_shifts(A, g, beta, nuc):
    """Second-order shifts, ordered by ascending zero-field energy."""
    U, D, W = signed_svd(A)
    b = U.T @ (g.T @ beta)
    c = -nuc * W.T @ beta
    shifts = []
    for s in SIGNS:
        total = 0.0
        for k in range(3):
            i, j = (k + 1) % 3, (k + 2) % 3
            total += (b[k] + s[k] * c[k])**2 / (2 * (s[i] * D[i] + s[j] * D[j]))
        shifts.append(total)
    return np.array(shifts)[np.argsort(formula_levels(D))]


def mean_values(vectors, operators):
    return np.array([[np.vdot(v, O @ v).real for O in operators]
                     for v in vectors.T])


# --- Explicit Bell vectors are eigenvectors with the stated energies
D_ex = np.array([2.0, 5.0, 20.0])
H_ex = hyperfine(np.diag(D_ex))
bell = {"Phi+": np.array([1, 0, 0, 1]) / np.sqrt(2),
        "Phi-": np.array([1, 0, 0, -1]) / np.sqrt(2),
        "Psi+": np.array([0, 1, 1, 0]) / np.sqrt(2),
        "Psi-": np.array([0, 1, -1, 0]) / np.sqrt(2)}
bell_rows = []
for name, v in bell.items():
    s = np.array([np.vdot(v, 4 * S[k] @ I[k] @ v).real for k in range(3)])
    assert np.allclose(np.abs(s), 1) and np.isclose(np.prod(s), -1)
    assert np.allclose(H_ex @ v, (s @ D_ex / 4) * v, atol=1e-12)
    bell_rows.append((np.vdot(v, H_ex @ v).real, name, np.rint(s).astype(int)))
bell_rows.sort(key=lambda row: row[0])

# --- Random nonsymmetric A: levels, gaps, and vanishing time-odd mean values
T = np.kron(1j * PAULI[1], 1j * PAULI[1])
assert np.allclose(T @ T.conj(), np.eye(4))
for _ in range(50):
    A = rng.normal(size=(3, 3))
    D = signed_svd(A)[1]
    E, vec = np.linalg.eigh(hyperfine(A))
    assert np.allclose(E, np.sort(formula_levels(D)), atol=1e-12)
    gaps = sorted(E[m] - E[n] for n in range(4) for m in range(n + 1, 4))
    predicted = sorted(abs(D[i] + q * D[j]) / 2
                       for i, j in ((0, 1), (0, 2), (1, 2)) for q in (1, -1))
    assert np.allclose(gaps, predicted, atol=1e-12)
    X = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    X = X + X.conj().T
    odd = (X - T @ X.conj() @ T.conj().T) / 2
    single = sum(np.trace(odd @ O) * O for O in S + I)
    assert np.allclose(odd, single, atol=1e-12)
    if min(gaps) > 1e-3:
        assert np.abs(mean_values(vec, [odd])).max() < 1e-9

# --- Each pair of levels is joined by exactly one principal axis
E0, vec0 = np.linalg.eigh(H_ex)
links = np.array([np.abs(vec0.conj().T @ (2 * S[k]) @ vec0)**2 for k in range(3)])
assert np.allclose(links.sum(axis=0), 1 - np.eye(4), atol=1e-10)
assert np.allclose(links * (1 - links), 0, atol=1e-10)

# --- Quadratic shifts with unrelated frames and a deliberately large nuclear term
for _ in range(20):
    U, W = Rotation.random(2, random_state=int(rng.integers(10**6))).as_matrix()
    A = U @ np.diag([2.0, -5.0, 20.0]) @ W.T
    g = rng.normal(size=(3, 3)) * 2
    beta = 1e-3 * rng.normal(size=3)
    base = np.linalg.eigvalsh(hyperfine(A))
    up = np.linalg.eigvalsh(hyperfine(A) + zeeman(g, beta, 0.7))
    down = np.linalg.eigvalsh(hyperfine(A) - zeeman(g, beta, 0.7))
    ref = formula_shifts(A, g, beta, 0.7)
    # remaining error: quartic terms and rounding of the small differences
    assert np.abs(up - base - ref).max() < 1e-3 * np.abs(ref).max()
    assert np.allclose(up, down, atol=1e-12)

# --- Worked example
g_ex = np.diag([1.0, 2.0, 6.0])
gn = 1.0
nuc_ex = gn * const.m_e / const.m_p
beta_size = 0.02
direction = np.array([1.0, 2.0, 2.0]) / 3
beta_ex = beta_size * direction
b_ex, c_ex = g_ex.T @ beta_ex, -nuc_ex * beta_ex
means = mean_values(vec0, S + I)
assert np.abs(means).max() < 1e-12
shift_num = np.linalg.eigvalsh(H_ex + zeeman(g_ex, beta_ex, nuc_ex)) - E0
shift_two = np.linalg.eigvalsh(H_ex + zeeman(g_ex, 2 * beta_ex, nuc_ex)) - E0
shift_for = formula_shifts(np.diag(D_ex), g_ex, beta_ex, nuc_ex)
assert np.allclose(shift_num, shift_for, rtol=5e-3, atol=1e-7)

# --- Crossover of the upper pair for a field along z
gap_top = E0[3] - E0[2]
beta_cross = gap_top / (g_ex[2, 2] - nuc_ex)
for factor in (0.1, 1.0, 3.0):
    bz = factor * beta_cross
    V = zeeman(g_ex, np.array([0, 0, bz]), nuc_ex)
    # follow the pair in the subspace of parallel spins, which V preserves
    block = (H_ex + V)[np.ix_([0, 3], [0, 3])]
    assert np.allclose((H_ex + V)[np.ix_([0, 3], [1, 2])], 0)
    split = np.ptp(np.linalg.eigvalsh(block))
    assert np.isclose(split, np.hypot(gap_top, (g_ex[2, 2] - nuc_ex) * bz))
    if factor == 1.0:
        split_cross = split

# --- Equal magnitudes: a degenerate pair with a linear splitting
contrast = []
for D_deg, pair, sz in (([5.0, 5.0, 20.0], (2, 3), 1),
                        ([-5.0, 5.0, 20.0], (0, 1), -1)):
    H = hyperfine(np.diag(D_deg))
    E = np.linalg.eigvalsh(H)
    assert abs(E[pair[1]] - E[pair[0]]) < 1e-12
    for nuc in (0.3, nuc_ex):
        Eb = np.linalg.eigvalsh(H + zeeman(g_ex, beta_ex, nuc))
        split = Eb[pair[1]] - Eb[pair[0]]
        linear = abs(b_ex[2] - sz * nuc * beta_ex[2])
        # second-order terms of the transverse field enter below this level
        assert np.isclose(split, linear, rtol=5e-3)
    contrast.append((D_deg, E, split, linear))

# --- J = 7/2 multiplet in a crystal field, coupled to I = 1/2 by a J.I
J = 3.5
m = np.arange(J, -J - 1, -1)
raising = np.diag(np.sqrt(J * (J + 1) - m[1:] * (m[1:] + 1)), 1)
JOP = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
       np.diag(m).astype(complex)]
tilt = np.pi / 3
axes = [np.array([np.sin(tilt) * np.cos(p), np.sin(tilt) * np.sin(p), np.cos(tilt)])
        for p in 2 * np.pi * np.arange(3) / 3]


def crystal_field(weights):
    H = JOP[2] @ JOP[2]
    for w, n in zip(weights, axes):
        H = H + w * np.linalg.matrix_power(sum(n[k] * JOP[k] for k in range(3)), 4)
    return H


def projected_coupling(H):
    ground = np.linalg.eigh(H)[1][:, :2]
    return np.array([[np.trace(p @ ground.conj().T @ Jk @ ground).real
                      for Jk in JOP] for p in PAULI])


w_tri, w_low = (0.005, 0.005, 0.005), (0.0, 0.004, 0.012)
D_tri = signed_svd(projected_coupling(crystal_field(w_tri)))[1]
D_low = signed_svd(projected_coupling(crystal_field(w_low)))[1]
sv_tri, sv_low = np.sort(np.abs(D_tri)), np.sort(np.abs(D_low))
assert np.diff(sv_tri).min() < 1e-9
assert np.diff(sv_low).min() > 0.05
a = 1e-6
full = np.kron(crystal_field(w_low), ONE) + a * sum(
    np.kron(JOP[k], PAULI[k] / 2) for k in range(3))
E_full, v_full = np.linalg.eigh(full)
low4 = (E_full[:4] - E_full[:4].mean()) / a
eff4 = np.sort(formula_levels(D_low))
# the difference is the admixture of higher doublets, of relative order a
assert np.allclose(low4, eff4, atol=1e-3)
ops = [np.kron(Jk, ONE) for Jk in JOP] + [np.kron(np.eye(8), p / 2) for p in PAULI]
moment_full = np.abs(mean_values(v_full[:, :4], ops)).max()
assert moment_full < 1e-5


def ev(values):
    return ", ".join(f"{x * MICRO:.4e}" for x in np.atleast_1d(values))


print("Dx, Dy, Dz =", ev(D_ex), "eV")
print("gx, gy, gz =", np.diag(g_ex), " gn =", gn)
print(f"nuclear/Bohr magneton ratio = {const.m_e / const.m_p:.4e}")
print("muB*B =", ev(beta_size), "eV, direction", np.round(direction, 4))
print("b_x, b_y, b_z =", ev(b_ex), "eV")
print("c_x, c_y, c_z =", ev(c_ex), "eV")
for n, (energy, name, s) in enumerate(bell_rows):
    print(f"level {n + 1}: {name}, signs {s}, E = {ev(energy)} eV")
for n in range(4):
    for q in range(n + 1, 4):
        gap = E0[q] - E0[n]
        ghz = gap * MICRO * const.e / const.h / 1e9
        axis = "xyz"[int(np.argmax(links[:, n, q]))]
        print(f"gap {n + 1}-{q + 1}: {ev(gap)} eV = {ghz:.4f} GHz, axis {axis}")
print("all mean spins below 1e-12:", bool(np.abs(means).max() < 1e-12))
for n in range(4):
    print(f"shift of level {n + 1}: diagonalized {ev(shift_num[n])} eV,"
          f" formula {ev(shift_for[n])} eV")
print(f"level 4 shift ratio, doubled field = {shift_two[3] / shift_num[3]:.4f}")
print("crossover muB*B along z, levels 3-4 =", ev(beta_cross), "eV")
print("splitting of that pair at crossover =", ev(split_cross), "eV")
for D_deg, E, split, linear in contrast:
    print("contrast case D =", ev(D_deg), "eV")
    print("  zero-field levels =", ev(E), "eV")
    print(f"  pair splitting in field: diagonalized {ev(split)} eV,"
          f" linear law {ev(linear)} eV")
print("J=7/2 model, quartic weights (unit: axial term): trigonal", w_tri,
      "low", w_low)
print("trigonal site |D|/a =", np.round(sv_tri, 4))
print("low-symmetry site |D|/a =", np.round(sv_low, 4))
print(f"a / axial term = {a:.1e}")
print("16-state model, lowest levels/a =", np.round(low4, 4))
print("effective S=1/2 levels/a =", np.round(eff4, 4))
print("16-state mean J and I below 1e-5:", bool(moment_full < 1e-5))
print("success")
```

Output:

```
Dx, Dy, Dz = 2.0000e-06, 5.0000e-06, 2.0000e-05 eV
gx, gy, gz = [1. 2. 6.]  gn = 1.0
nuclear/Bohr magneton ratio = 5.4462e-04
muB*B = 2.0000e-08 eV, direction [0.3333 0.6667 0.6667]
b_x, b_y, b_z = 6.6667e-09, 2.6667e-08, 8.0000e-08 eV
c_x, c_y, c_z = -3.6308e-12, -7.2616e-12, -7.2616e-12 eV
level 1: Psi-, signs [-1 -1 -1], E = -6.7500e-06 eV
level 2: Psi+, signs [ 1  1 -1], E = -3.2500e-06 eV
level 3: Phi+, signs [ 1 -1  1], E = 4.2500e-06 eV
level 4: Phi-, signs [-1  1  1], E = 5.7500e-06 eV
gap 1-2: 3.5000e-06 eV = 0.8463 GHz, axis z
gap 1-3: 1.1000e-05 eV = 2.6598 GHz, axis y
gap 1-4: 1.2500e-05 eV = 3.0225 GHz, axis x
gap 2-3: 7.5000e-06 eV = 1.8135 GHz, axis x
gap 2-4: 9.0000e-06 eV = 2.1762 GHz, axis y
gap 3-4: 1.5000e-06 eV = 0.3627 GHz, axis z
all mean spins below 1e-12: True
shift of level 1: diagonalized -4.7422e-10 eV, formula -4.7429e-10 eV
shift of level 2: diagonalized 4.3594e-10 eV, formula 4.3600e-10 eV
shift of level 3: diagonalized -1.0481e-09 eV, formula -1.0488e-09 eV
shift of level 4: diagonalized 1.0863e-09 eV, formula 1.0871e-09 eV
level 4 shift ratio, doubled field = 3.9916
crossover muB*B along z, levels 3-4 = 2.5002e-07 eV
splitting of that pair at crossover = 2.1213e-06 eV
contrast case D = 5.0000e-06, 5.0000e-06, 2.0000e-05 eV
  zero-field levels = -7.5000e-06, -2.5000e-06, 5.0000e-06, 5.0000e-06 eV
  pair splitting in field: diagonalized 7.9992e-08 eV, linear law 7.9993e-08 eV
contrast case D = -5.0000e-06, 5.0000e-06, 2.0000e-05 eV
  zero-field levels = -5.0000e-06, -5.0000e-06, 2.5000e-06, 7.5000e-06 eV
  pair splitting in field: diagonalized 8.0007e-08 eV, linear law 8.0007e-08 eV
J=7/2 model, quartic weights (unit: axial term): trigonal (0.005, 0.005, 0.005) low (0.0, 0.004, 0.012)
trigonal site |D|/a = [0.9985 3.9989 3.9989]
low-symmetry site |D|/a = [0.9205 2.8087 5.0989]
a / axial term = 1.0e-06
16-state model, lowest levels/a = [-2.207  -0.3424  0.8027  1.7468]
effective S=1/2 levels/a = [-2.207  -0.3424  0.8027  1.7468]
16-state mean J and I below 1e-5: True
success
```
